\section*{Lateral thermal instability and the hot-spot criterion}

A layer of parallel emitter junctions covers the top face $y=0$ of a chip, $0\le x\le L$, $0\le y\le t$. Everything is uniform along the third direction, the length $W$ of the emitters. The chip has constant thermal conductivity $\kappa$ and constant heat capacity per volume $C$. Its back face $y=t$ is held at $T_0$, and its side walls pass no heat. The collector--emitter voltage $V>0$ is fixed, the base current is neglected, and all heat is released at the top face, with areal density $VJ$. Here $J(x)$ is the emitter current per chip area, averaged over the spacing of the emitters, so that the array acts as a continuous layer. The current follows the local temperature without delay.

The junction voltage $V_j$ obeys the model law
\begin{equation}
J=J_0\exp\!\left(\frac{qV_j-E_g}{nk_BT}\right),
\label{eq:law}
\end{equation}
with constant $J_0$, $E_g$ and $n$, and $q>0$. A ballast resistance $r_s$ (resistance times chip area) lies in series with each part of the layer. All parts share one base--emitter voltage $V_B=V_j+r_sJ$.

\subsection*{Problem 1: Electrical response}

Find how a small change of temperature changes the local current when the local $V_B$ stays fixed.

\textbf{Solution.} Solving \eqref{eq:law} for the voltage gives
\begin{equation}
V_j=\frac{E_g}{q}+\frac{nk_BT}{q}\ln\frac{J}{J_0}.
\end{equation}
Its two partial derivatives are
\begin{equation}
\left(\frac{\partial V_j}{\partial J}\right)_T=\frac{nk_BT}{qJ},\qquad
\alpha\equiv\left(\frac{\partial V_j}{\partial T}\right)_J=-\frac{nk_B}{q}\ln\frac{J_0}{J}=-\frac{E_g/q-V_j}{T}.
\label{eq:alpha}
\end{equation}
For $J<J_0$ the coefficient $\alpha$ is negative. Adding the ballast drop and setting $\delta V_B=0$,
\begin{equation}
\left(\frac{nk_BT}{qJ}+r_s\right)\delta J=|\alpha|\,\delta T .
\label{eq:elec}
\end{equation}
A warmer part of the layer draws more current, and the ballast reduces this response.

\subsection*{Problem 2: Thermal response}

A steady extra heat flux $\delta P\cos kx$ enters the top face. Find the surface temperature change $\delta T\cos kx$ and the ratio $z(k)=\delta T/\delta P$. Show that $z$ falls with $k$.

\textbf{Solution.} With $\theta(x,y)=f(y)\cos kx$, Laplace's equation gives $f''=k^2f$. The conditions are $f(t)=0$ at the sink and $-\kappa f'(0)=\delta P$ at the top. Hence
\begin{equation}
f(y)=\delta P\,\frac{\sinh k(t-y)}{\kappa k\cosh kt},\qquad
z(k)=\frac{\tanh kt}{\kappa k}.
\label{eq:z}
\end{equation}
For $k\to0$ this becomes $z(0)=t/\kappa$. With $a=kt$,
\begin{equation}
\frac{d}{da}\frac{\tanh a}{a}=\frac{2a-\sinh 2a}{2a^2\cosh^2a}<0\qquad(a>0),
\end{equation}
because $\sinh 2a>2a$. Short waves therefore heat the surface less than long waves of equal flux amplitude.

\subsection*{Problem 3: Growth at fixed total current}

The uniform state is perturbed while the total current is held fixed. Which perturbations are allowed, and when does one grow?

\textbf{Solution.} The insulated side walls select the modes $\cos k_mx$ with $k_m=m\pi/L$, $m=0,1,2,\dots$ Fixed total current requires $\int_0^L\delta J\,dx=0$. The modes with $m\ge1$ meet this by themselves, while $m=0$ must have $\delta J=0$. A uniform temperature disturbance then receives no extra heat and decays.

The common voltage $V_B$ may change in time, but its change is uniform in $x$ and has no component on the modes $m\ge1$. Equation \eqref{eq:elec} thus holds for each of their amplitudes. The extra heat flux is
\begin{equation}
V\delta J=G\,\delta T,\qquad G=\frac{|\alpha|V}{nk_BT/(qJ)+r_s}.
\end{equation}
For a time dependence $e^{s\tau}$ the depth profile satisfies
\begin{equation}
Csf=\kappa(f''-k^2f),\qquad f(t)=0,\qquad -\kappa f'(0)=Gf(0).
\end{equation}
Multiplying by $f^*$ and integrating by parts,
\begin{equation}
sC\int_0^t|f|^2dy=G|f(0)|^2-\kappa\int_0^t\left(|f'|^2+k^2|f|^2\right)dy,
\end{equation}
so $s$ is real. For $s\ge0$ the solution is that of Problem 2 with $k$ replaced by $p=\sqrt{k^2+Cs/\kappa}$, and the top condition reads
\begin{equation}
G\,\frac{\tanh pt}{\kappa p}=1 .
\label{eq:growth}
\end{equation}
The left side falls steadily from $Gz(k)$ at $s=0$ to zero as $s\to\infty$. A root $s>0$ exists if and only if $Gz(k)>1$, that is,
\begin{equation}
\boxed{\;|\alpha|\,V z(k)>\frac{nk_BT}{qJ}+r_s\;}
\label{eq:crit}
\end{equation}
Since $z$ falls with $k$, the first mode to become unstable is $k_1=\pi/L$. It raises current and temperature at one edge of the chip and lowers them at the other: a hot spot begins to form.

\subsection*{Problem 4: Onset current and sufficient ballast}

Both $T$ and $\alpha$ in \eqref{eq:crit} depend on $J$. Find the unstable range of current and the ballast that removes it.

\textbf{Solution.} The uniform state has $T=T_0+VJt/\kappa$. Write $z_1=z(k_1)$ and define
\begin{equation}
J_*=\frac{T_0}{Vz_1},\qquad u=\frac{J}{J_*},\qquad B=\frac{J_0}{J_*},\qquad
\eta=\frac{t}{\kappa z_1}=\frac{k_1t}{\tanh k_1t}.
\end{equation}
Then $T=T_0(1+\eta u)$, and inserting \eqref{eq:alpha} gives
\begin{equation}
|\alpha|Vz_1-\frac{nk_BT}{qJ}=\frac{nk_BVz_1}{q}\left(\ln B-\eta-\ln u-\frac1u\right).
\label{eq:net}
\end{equation}
The state is unstable when this exceeds $r_s$. The function $\ln u+1/u$ has derivative $(u-1)/u^2$, so its minimum is 1, at $u=1$. The right side of \eqref{eq:net} is therefore largest at $J=J_*$, and every uniform state is stable if
\begin{equation}
r_s>r_*=\frac{nk_BVz_1}{q}\left(\ln B-\eta-1\right).
\label{eq:rstar}
\end{equation}
If $0\le r_s<r_*$, the unstable currents lie between the two roots of
\begin{equation}
\ln u+\frac1u=\ln B-\eta-\frac{q r_s}{nk_BVz_1},
\label{eq:onset}
\end{equation}
and the lower root, $u_c<1$, gives the onset current density $J_c=u_cJ_*$.

A simpler rule takes $r_s=|\alpha|Vz_1$, with $\alpha$ evaluated at a design current $J_d=u_dJ_*<J_0$. By \eqref{eq:crit} this stabilises the design point, since $nk_BT/(qJ)>0$. It equals $(nk_BVz_1/q)(\ln B-\ln u_d)$, which exceeds $r_*$ when
\begin{equation}
\ln u_d<1+\eta .
\label{eq:rule}
\end{equation}
Under this condition the simple rule stabilises all currents.

\subsection*{Problem 5: A multi-finger GaAs HBT}

A heterojunction bipolar transistor has 10 equally spaced emitter fingers of length $W=$ 100 µm on a GaAs chip with $L=$ 400 µm and $t=$ 100 µm. The sink is at 300 K and $V=$ 5 V. The design current density, averaged over the chip, is 600 A/cm$^2$. Find the onset of the hot spot without ballast and the ballast resistor needed in each finger.

\textbf{Solution.} The model sets $E_g$ to the 300 K gap of the GaAs base, 1.42 eV (compiled value, Wing 2021), and keeps it constant. Assumed parameters are $\kappa=$ 45 W/(m K), $n=$ 1, and a junction voltage of 1.1 V at 100 A/cm$^2$ and 300 K. Equation \eqref{eq:law} then fixes $J_0=$ 2.38 × 10⁷ A/cm$^2$.

\emph{Thermal impedance.} For $k_1=\pi/L$, equation \eqref{eq:z} gives $z_1=$ 0.0186 K cm$^2$/W and $\eta=$ 1.20.

\emph{Onset without ballast.} The scale is $J_*=$ 3230 A/cm$^2$, and the lower root of \eqref{eq:onset} with $r_s=0$ is $u_c=$ 0.0999. Hence
\begin{center}
$J_c=$ 323 A/cm$^2$,
\end{center}
a total current of 129 mA. The junction temperature there is 336 K, and $\alpha=$ −0.966 mV/K. The design current density lies above $J_c$, and at the design point \eqref{eq:crit} is satisfied with $r_s=0$. The unballasted device is unstable there.

\emph{Ballast.} One finger serves the chip area $LW/N$, where $N$ is the number of fingers, so its resistor is $R_E=Nr_s/(LW)$. Three levels of protection follow:
\begin{center}
\begin{tabular}{lcc}
Requirement & $r_s$ ($\Omega$ cm$^2$) & $R_E$ ($\Omega$)\\
\hline
Design point at its stability limit & 3.20 × 10⁻⁵ & 0.799\\
Limit for all currents, $r_*$ & 5.36 × 10⁻⁵ & 1.34\\
Simple rule, $|\alpha|Vz_1$ at $J_d$ & 8.46 × 10⁻⁵ & 2.12
\end{tabular}
\end{center}
The first row is the left side of \eqref{eq:net} at $J_d$, and the resistor must exceed it to stabilise the design point. Exceeding the second row stabilises every current. The design point satisfies \eqref{eq:rule}, so the third row also stabilises every current, at the price of a larger resistor. In this model a resistor above 1.34 $\Omega$ in each finger removes the lateral hot-spot instability.